# Oxygen diffusivity in silica from the parabolic rate of oxide growth: verification in Python

```python
"""
Result under test: oxygen diffusivity in silica from oxide growth,
    D = B N / (2 Cs),
where x^2 + A x = B (t + tau) is the growth law of the thickness x,
Cs = dissolved O2 density in equilibrium with the gas,
N = density of O2 molecules bound in the oxide, eps = Cs/N,
k = interface reaction velocity, h = surface exchange velocity,
A = 2 D (1/k + 1/h).
The check integrates the full diffusion equation with a moving
interface, without assuming a steady concentration profile.
"""
import numpy as np
from scipy.constants import N_A
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erf


def grow(D, k, h, eps, x_start, times, n=40):
    """Thickness at the given times from the full moving-boundary problem.

    Concentration u is in units of Cs on the scaled coordinate y = z/x.
    """
    y = np.linspace(0.0, 1.0, n + 1)
    dy = y[1]

    def rates(t, state):
        u, x = state[:-1], state[-1]
        speed = eps * k * u[-1]
        # ghost values carry the flux conditions at the two boundaries
        left = u[1] + 2 * dy * x * h * (1 - u[0]) / D
        right = u[-2] - 2 * dy * x * (k + speed) * u[-1] / D
        g = np.concatenate(([left], u, [right]))
        curvature = (g[2:] - 2 * g[1:-1] + g[:-2]) / dy**2
        slope = (g[2:] - g[:-2]) / (2 * dy)
        du = D * curvature / x**2 + y * speed / x * slope
        return np.append(du, speed)

    state = np.append(1.0 - y, x_start)
    t_old, thickness = 0.0, []
    for t_new in times:
        sol = solve_ivp(rates, (t_old, t_new), state, method="Radau",
                        rtol=1e-7, atol=1e-10)
        assert sol.success, sol.message
        state, t_old = sol.y[:, -1], t_new
        thickness.append(state[-1])
    return np.array(thickness)


def similarity_root(eps):
    """lambda in x = 2 lambda sqrt(D t) for fast reaction and exchange."""
    def f(s):
        return np.sqrt(np.pi) * s * np.exp(s * s) * erf(s) - eps
    return brentq(f, 0.1 * np.sqrt(eps), np.sqrt(eps), xtol=1e-18, rtol=1e-14)


# Given data
B_um2_h = 0.0117
Cs = 5e16
N = 2.2e22
eps = Cs / N

# Estimate
um2_h_to_cm2_s = 1e-8 / 3600.0
B_cgs = B_um2_h * um2_h_to_cm2_s
D_cgs = B_cgs * N / (2 * Cs)
D_um2_h = D_cgs / um2_h_to_cm2_s

# Bound O2 density from a rough mass density: one O2 per SiO2 unit
rho = 2.2
molar_mass = 28.086 + 2 * 15.999
N_from_density = rho * N_A / molar_mass
assert abs(N_from_density / N - 1) < 0.02

# Full diffusion problem must return the given B, whatever k and h are
times = np.array([5.0, 20.0, 40.0])
x_start = 0.001
recovered = []
for A_model, reaction_share in ((0.1, 0.9), (0.02, 0.5)):
    k = 2 * D_um2_h / (A_model * reaction_share)
    h = 2 * D_um2_h / (A_model * (1 - reaction_share))
    x = grow(D_um2_h, k, h, eps, x_start, times)
    # t is quadratic in x: divided differences give 1/B and A/B
    d1 = (times[1] - times[0]) / (x[1] - x[0])
    d2 = (times[2] - times[1]) / (x[2] - x[1])
    B_sim = (x[2] - x[0]) / (d2 - d1)
    A_sim = B_sim * d1 - x[0] - x[1]
    assert abs(B_sim / B_um2_h - 1) < 1e-3
    assert abs(A_sim / A_model - 1) < 1e-2
    recovered.append((A_model, A_sim, B_sim, x[0]))

# Error made by taking x^2/t of one film for B
A_film, _, _, x_film = recovered[0]
B_apparent = x_film**2 / times[0]
D_apparent = B_apparent * um2_h_to_cm2_s * N / (2 * Cs)
# tolerance covers the small starting thickness
assert abs(B_apparent / B_um2_h / (x_film / (x_film + A_film)) - 1) < 5e-3

# Similarity solution where the steady-profile formula fails visibly
eps_big = 0.5
x_big = grow(1.0, 1e4, 1e6, eps_big, 0.01, [1.0, 2.0])
B_big_sim = x_big[1]**2 - x_big[0]**2
B_big_exact = 4 * similarity_root(eps_big)**2
B_big_steady = 2 * eps_big
assert abs(B_big_sim / B_big_exact - 1) < 2e-3
assert abs(B_big_sim / B_big_steady - 1) > 0.05

# Leading correction 1 - eps/3 against the numerical root
for e in (0.1, 0.01, 0.001):
    ratio = 4 * similarity_root(e)**2 / (2 * e)
    assert abs(ratio - (1 - e / 3)) < 0.3 * e**2
correction = 4 * similarity_root(eps)**2 / (2 * eps) - 1
assert abs(correction / (-eps / 3) - 1) < 1e-3

# Time scales for a film of 0.1 micrometre
x_cm = 0.1e-4
t_diffusion = x_cm**2 / (2 * D_cgs)
t_growth = x_cm**2 / B_cgs

print(f"Given B: {B_um2_h:.4f} um^2/h")
print(f"Given dissolved O2 density Cs: {Cs:.2e} cm^-3")
print(f"Given bound O2 density N: {N:.2e} cm^-3")
print(f"Rough silica mass density: {rho:.1f} g/cm^3")
print(f"Molar mass of SiO2: {molar_mass:.3f} g/mol")
print(f"N from mass density: {N_from_density:.3e} cm^-3")
print(f"eps = Cs/N: {eps:.3e}")
print(f"B converted: {B_cgs:.3e} cm^2/s")
print(f"Factor N/(2 Cs) = D/B: {N / (2 * Cs):.3e}")
print(f"RESULT D: {D_cgs:.3e} cm^2/s")
print(f"RESULT D converted: {D_cgs * 1e-4:.3e} m^2/s")
print(f"Film for time scales: {x_cm * 1e4:.1f} um")
print(f"Diffusion time x^2/(2D): {t_diffusion:.3e} s")
print(f"Growth time x^2/B: {t_growth:.3e} s")
print(f"Relative steady-profile correction to B: {correction:.3e}")
for factor in (0.8, 1.2):
    D_var = B_cgs * N / (2 * Cs * factor)
    print(f"D if Cs is {factor:.1f} times as large: {D_var:.3e} cm^2/s")
for A_model, A_sim, B_sim, x_5h in recovered:
    print(f"Full simulation, A set to {A_model:.2f} um:")
    print(f"  recovered A: {A_sim:.5f} um")
    print(f"  recovered B: {B_sim:.6f} um^2/h")
    print(f"  thickness after {times[0]:.0f} h: {x_5h:.4f} um")
print(f"Starting thickness in simulations: {x_start:.3f} um")
print(f"x^2/t of film with A = {A_film:.1f} um: {B_apparent:.5f} um^2/h")
print(f"D wrongly taken from x^2/t: {D_apparent:.3e} cm^2/s")
print(f"Ratio of wrong D to D: {D_apparent / D_cgs:.3f}")
print(f"Test at eps = {eps_big:.1f}, B/D simulated: {B_big_sim:.4f}")
print(f"Test at eps = {eps_big:.1f}, B/D similarity: {B_big_exact:.4f}")
print(f"Test at eps = {eps_big:.1f}, B/D steady: {B_big_steady:.4f}")
print("tests ok")
```

Printed output:

```
Given B: 0.0117 um^2/h
Given dissolved O2 density Cs: 5.00e+16 cm^-3
Given bound O2 density N: 2.20e+22 cm^-3
Rough silica mass density: 2.2 g/cm^3
Molar mass of SiO2: 60.084 g/mol
N from mass density: 2.205e+22 cm^-3
eps = Cs/N: 2.273e-06
B converted: 3.250e-14 cm^2/s
Factor N/(2 Cs) = D/B: 2.200e+05
RESULT D: 7.150e-09 cm^2/s
RESULT D converted: 7.150e-13 m^2/s
Film for time scales: 0.1 um
Diffusion time x^2/(2D): 6.993e-03 s
Growth time x^2/B: 3.077e+03 s
Relative steady-profile correction to B: -7.576e-07
D if Cs is 0.8 times as large: 8.937e-09 cm^2/s
D if Cs is 1.2 times as large: 5.958e-09 cm^2/s
Full simulation, A set to 0.10 um:
  recovered A: 0.10000 um
  recovered B: 0.011700 um^2/h
  thickness after 5 h: 0.1972 um
Full simulation, A set to 0.02 um:
  recovered A: 0.02000 um
  recovered B: 0.011700 um^2/h
  thickness after 5 h: 0.2321 um
Starting thickness in simulations: 0.001 um
x^2/t of film with A = 0.1 um: 0.00778 um^2/h
D wrongly taken from x^2/t: 4.752e-09 cm^2/s
Ratio of wrong D to D: 0.665
Test at eps = 0.5, B/D simulated: 0.8640
Test at eps = 0.5, B/D similarity: 0.8641
Test at eps = 0.5, B/D steady: 1.0000
tests ok
```
